# Migration length of a mobile dopant between release and trapping: a program that tests the result

```python
# Result under test: a mobile dopant with diffusivity D and constant trapping
# rate k has migration length lam = sqrt(D/k); D = 1e-12 cm^2/s and k = 1 /s
# give 10 nm. lam is the decay length of the trapping positions along an axis.
# Internal units: nm, s, eV, K. Densities are in nm^-3 (1 nm^-3 = 1e21 cm^-3).
# Example regime: interstitial Fe(+) trapped by B(-) in silicon, rough values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

D_cm = 1e-12
k = 1.0
D = D_cm * 1e14
lam = np.sqrt(D / k)
assert abs(np.sqrt(D_cm * 1e-4 / k) / 1e-9 - 10.0) < 1e-9


# Trapping distribution from its definition: survival-weighted Gaussian.
def trapped_density(distance, dimension):
    def integrand(t):
        return (k * np.exp(-k * t - distance**2 / (4 * D * t))
                / (4 * np.pi * D * t)**(dimension / 2))
    return quad(integrand, 0, 60 / k, epsabs=1e-13, epsrel=1e-9, limit=400)[0]


for distance in (3.0, 10.0, 25.0):
    line_law = np.exp(-distance / lam) / (2 * lam)
    space_law = np.exp(-distance / lam) / (4 * np.pi * lam**2 * distance)
    assert abs(trapped_density(distance, 1) / line_law - 1) < 1e-5
    assert abs(trapped_density(distance, 3) / space_law - 1) < 1e-5

# Random sampling of trapping times and displacements in space.
rng = np.random.default_rng(7)
times = rng.exponential(1 / k, 400000)
steps = rng.normal(size=(400000, 3)) * np.sqrt(2 * D * times)[:, None]
radius = np.sqrt((steps**2).sum(axis=1))
mean_r, rms_r = radius.mean(), np.sqrt((radius**2).mean())
assert abs(mean_r / (2 * lam) - 1) < 0.01
assert abs(rms_r / (np.sqrt(6) * lam) - 1) < 0.01

# Hopping between tetrahedral interstitial sites, projected on a cube axis.
lattice_constant = 0.543
hop = lattice_constant / 4
hop_rate = D / hop**2


def lattice_trapping(force_over_kT):
    """Positions and trapping probabilities for an atom released at zero."""
    half = int(30 * lam / hop)
    x = hop * np.arange(-half, half + 1)
    right = hop_rate * np.exp(force_over_kT * hop / 2)
    left = hop_rate * np.exp(-force_over_kT * hop / 2)
    band = np.zeros((3, x.size))
    band[0, 1:] = -left
    band[1] = k + right + left
    band[2, :-1] = -right
    source = np.zeros(x.size)
    source[half] = 1.0
    return x, k * solve_banded((1, 1), band, source)


x, prob = lattice_trapping(0.0)
assert abs(prob.sum() - 1) < 1e-8
mean_abs_x = (prob * abs(x)).sum()
rms_x = np.sqrt((prob * x**2).sum())
i1, i2 = np.searchsorted(x, [20.0, 60.0])
lattice_length = (x[i2] - x[i1]) / np.log(prob[i1] / prob[i2])
assert abs(lattice_length / lam - 1) < 1e-4
assert abs(mean_abs_x / lam - 1) < 1e-3
assert abs(rms_x / (np.sqrt(2) * lam) - 1) < 1e-4

# A constant force shifts the mean trapping position by lam^2 F/(kB T).
test_force = 0.5 / lam
x_f, prob_f = lattice_trapping(test_force)
assert abs((prob_f * x_f).sum() / (lam**2 * test_force) - 1) < 1e-3

# Chance of reaching an absorbing surface before being trapped.
n_depth = int(30 * lam / hop)
band = np.zeros((3, n_depth))
band[0, 1:] = -hop_rate
band[1] = k + 2 * hop_rate
band[2, :-1] = -hop_rate
surface_source = np.zeros(n_depth)
surface_source[0] = hop_rate
reach = solve_banded((1, 1), band, surface_source)
depths = hop * np.arange(1, n_depth + 1)
for depth in (10.0, 30.0, 50.0):
    found = np.exp(np.interp(depth, depths, np.log(reach)))
    assert abs(found / np.exp(-depth / lam) - 1) < 1e-3

# Regime of the example, from rough typical values.
prefactor_cm, barrier = 1e-3, 0.67
binding, permittivity = 0.6, 11.7
kB = const.k / const.e
T = barrier / (kB * np.log(prefactor_cm / D_cm))
kT = kB * T
R_C = const.e / (4 * np.pi * const.epsilon_0 * permittivity * kT) * 1e9
contact = np.sqrt(3) / 4 * lattice_constant


def well(inverse_r, screening):
    """Trap potential divided by kB T, as a function of 1/r."""
    return -R_C * inverse_r * np.exp(-1 / (inverse_r * screening))


def capture_radius(screening):
    value = quad(lambda u: np.exp(well(u, screening)), 0, 1 / contact,
                 epsabs=1e-12, epsrel=1e-9, limit=400)[0]
    return 1 / value


assert abs(capture_radius(np.inf) / R_C - 1) < 1e-5
N_bare = k / (4 * np.pi * D * R_C)


def debye_length(density):
    return 1e9 * np.sqrt(permittivity * const.epsilon_0 * kT
                         / (const.e * density * 1e27))


assert abs(debye_length(N_bare) / lam - 1) < 1e-6


def rate_mismatch(density):
    return (4 * np.pi * D * density
            * capture_radius(debye_length(density)) / k - 1)


N_screened = brentq(rate_mismatch, 0.5 * N_bare, 10 * N_bare)
L_screened = debye_length(N_screened)
R_screened = capture_radius(L_screened)


def capture_history(screening):
    """Capture flux into one trap from a uniform unit concentration."""
    faces = np.geomspace(contact, 3000.0, 901)
    r = np.sqrt(faces[1:] * faces[:-1])
    volume = 4 * np.pi / 3 * np.diff(faces**3)
    u = 1 / np.concatenate(([contact], r))
    middle = (u[1:] + u[:-1]) / 2
    weight = np.exp(well(u, screening))
    resistance = (u[:-1] - u[1:]) / 6 * (
        weight[:-1] + 4 * np.exp(well(middle, screening)) + weight[1:])
    g = 4 * np.pi * D / resistance
    w = weight[1:]
    outer = np.append(g[1:], 0.0)
    t = np.concatenate(([0.0], np.geomspace(1e-5, 300.0, 500)))
    c = np.ones(r.size)
    flux = []
    for dt in np.diff(t):
        matrix = np.zeros((3, r.size))
        matrix[0, 1:] = -dt * g[1:] * w[1:]
        matrix[1] = volume + dt * w * (g + outer)
        matrix[2, :-1] = -dt * g[1:] * w[:-1]
        c = solve_banded((1, 1), matrix, volume * c)
        flux.append(g[0] * w[0] * c[0])
    flux = np.array(flux)
    captured = np.concatenate(([0.0], np.cumsum(flux * np.diff(t))))
    return t, flux, captured


t, flux, captured = capture_history(np.inf)
life_bare = trapezoid(np.exp(-N_bare * captured), t)
assert abs(life_bare * k - 1) < 0.01
t, flux, captured = capture_history(L_screened)
late_law = 4 * np.pi * D * R_screened * (
    1 + R_screened / np.sqrt(np.pi * D * t[-1]))
assert abs(flux[-1] / late_law - 1) < 0.005
life_screened = trapezoid(np.exp(-N_screened * captured), t)
length_transient = np.sqrt(D * life_screened)

# Ionization of boron and iron, and release from pairs (rough levels).
N_v = 0.03 * (T / 300)**1.5
acceptor_level, donor_level = 0.045, 0.4
q = N_v / 4 * np.exp(-acceptor_level / kT)
holes = (-q + np.sqrt(q * q + 4 * q * N_screened)) / 2
fermi = kT * np.log(N_v / holes)
neutral_ratio = 2 * np.exp((fermi - donor_level) / kT)
assert neutral_ratio < 0.05
site_density = 8 / lattice_constant**3
pair_ratio = 4 * N_screened / site_density * np.exp(binding / kT)
release_time = pair_ratio / k
assert release_time > 10 / k
field = kT / (lam * 1e-7) * 1e-6

print(f"Input diffusivity: {D_cm:.1e} cm^2/s")
print(f"Input trapping rate: {k:.1f} 1/s")
print(f"Diffusivity in working units: {D:.1f} nm^2/s")
print(f"Mean free time before trapping: {1/k:.1f} s")
print(f"MIGRATION LENGTH: {lam:.3f} nm = {10*lam:.1f} angstrom")
print(f"Lattice: decay length {lattice_length:.5f} nm")
print(f"Lattice: mean |x| {mean_abs_x:.4f} nm")
print(f"Lattice: rms x {rms_x:.3f} nm")
print(f"Formula: rms x {np.sqrt(2)*lam:.3f} nm")
print(f"Sampling: mean distance in space {mean_r:.2f} nm")
print(f"Formula: mean distance in space {2*lam:.2f} nm")
print(f"Sampling: rms distance in space {rms_r:.2f} nm")
print(f"Formula: rms distance in space {np.sqrt(6)*lam:.2f} nm")
print(f"Fraction trapped beyond |x| = lam: {np.exp(-1):.3f}")
for depth in (10.0, 30.0, 50.0):
    print(f"Surface reached from {depth:.0f} nm: {np.exp(-depth/lam):.4f}")
print(f"Rough Fe diffusion prefactor: {prefactor_cm:.0e} cm^2/s")
print(f"Rough Fe diffusion barrier: {barrier:.2f} eV")
print(f"Rough relative permittivity: {permittivity:.1f}")
print(f"Rough lattice constant: {lattice_constant:.3f} nm")
print(f"Hop length along cube axis: {hop:.3f} nm")
print(f"Contact radius of the pair: {contact:.3f} nm")
print(f"Temperature for this D: {T:.0f} K")
print(f"Thermal energy: {kT:.4f} eV")
print(f"Coulomb capture radius: {R_C:.2f} nm")
print(f"Boron density, unscreened: {N_bare*1e21:.2e} cm^-3")
print(f"Debye length at that density: {debye_length(N_bare):.2f} nm")
print(f"Boron density, screened: {N_screened*1e21:.2e} cm^-3")
print(f"Debye length, screened case: {L_screened:.2f} nm")
print(f"Capture radius, screened case: {R_screened:.2f} nm")
print(f"Mean trap spacing N^(-1/3): {N_screened**(-1/3):.1f} nm")
print(f"Mean trapping time, unscreened trap: {life_bare:.3f} s")
print(f"Mean trapping time, screened trap: {life_screened:.3f} s")
print(f"Length with capture transient: {length_transient:.2f} nm")
print(f"Field shifting mean position by lam: {field:.4f} MV/cm")
print(f"Rough boron acceptor level: {acceptor_level:.3f} eV")
print(f"Rough Fe donor level above valence band: {donor_level:.1f} eV")
print(f"Rough valence density of states: {N_v*1e21:.1e} cm^-3")
print(f"Ionized boron fraction: {holes/N_screened:.2f}")
print(f"Fermi level above valence band: {fermi:.2f} eV")
print(f"Neutral to charged Fe ratio: {neutral_ratio:.1e}")
print(f"Rough Fe-B binding energy: {binding:.1f} eV")
print(f"Rough time to escape the boron attraction: {release_time:.0e} s")
print("PASS")
```

Running it gives:

```
Input diffusivity: 1.0e-12 cm^2/s
Input trapping rate: 1.0 1/s
Diffusivity in working units: 100.0 nm^2/s
Mean free time before trapping: 1.0 s
MIGRATION LENGTH: 10.000 nm = 100.0 angstrom
Lattice: decay length 10.00008 nm
Lattice: mean |x| 9.9998 nm
Lattice: rms x 14.142 nm
Formula: rms x 14.142 nm
Sampling: mean distance in space 19.98 nm
Formula: mean distance in space 20.00 nm
Sampling: rms distance in space 24.46 nm
Formula: rms distance in space 24.49 nm
Fraction trapped beyond |x| = lam: 0.368
Surface reached from 10 nm: 0.3679
Surface reached from 30 nm: 0.0498
Surface reached from 50 nm: 0.0067
Rough Fe diffusion prefactor: 1e-03 cm^2/s
Rough Fe diffusion barrier: 0.67 eV
Rough relative permittivity: 11.7
Rough lattice constant: 0.543 nm
Hop length along cube axis: 0.136 nm
Contact radius of the pair: 0.235 nm
Temperature for this D: 375 K
Thermal energy: 0.0323 eV
Coulomb capture radius: 3.81 nm
Boron density, unscreened: 2.09e+17 cm^-3
Debye length at that density: 10.00 nm
Boron density, screened: 2.81e+17 cm^-3
Debye length, screened case: 8.63 nm
Capture radius, screened case: 2.83 nm
Mean trap spacing N^(-1/3): 15.3 nm
Mean trapping time, unscreened trap: 1.000 s
Mean trapping time, screened trap: 0.858 s
Length with capture transient: 9.26 nm
Field shifting mean position by lam: 0.0323 MV/cm
Rough boron acceptor level: 0.045 eV
Rough Fe donor level above valence band: 0.4 eV
Rough valence density of states: 4.2e+19 cm^-3
Ionized boron fraction: 0.91
Fermi level above valence band: 0.16 eV
Neutral to charged Fe ratio: 1.4e-03
Rough Fe-B binding energy: 0.6 eV
Rough time to escape the boron attraction: 3e+03 s
PASS
```
